# Why a Determinant-Diagonal Davidson Preconditioner Can Change the Total Spin: test program

```python
"""
Result under test: the Davidson preconditioner 1/(D - theta), with D the
determinant diagonal of H, commutes with S^2 only if D is constant on every
spatial configuration. Averaging D over each configuration preserves the spin
of a pure start in exact arithmetic, but does not purify a contaminated one.

Symbols: theta = Ritz value, K = exchange integral, S = total spin,
M_S = spin projection, g = 1/(D - theta).
System: bent BeH2, CASCI(4 electrons, 8 orbitals), 6-31G, frozen Be core.
Determinants are integers: low bits are alpha orbitals, high bits beta.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components
from pyscf import gto, scf, mcscf, ao2mo

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
n_orb = 8
mask = (1 << n_orb) - 1
FLOOR = 0.01  # smallest allowed |D - theta| in hartree
bond_1, bond_2, angle = 1.3, 1.6, 140.0

rad = np.deg2rad(angle)
mol = gto.M(atom=[["Be", (0, 0, 0)], ["H", (0, bond_1, 0)],
                  ["H", (0, bond_2 * np.cos(rad), bond_2 * np.sin(rad))]],
            basis="6-31g", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
cas = mcscf.CASCI(mf, n_orb, 4)
h_one, e_core = cas.get_h1eff()
eri = ao2mo.restore(1, cas.get_h2eff(), n_orb)
e_reference = cas.kernel()[0]
coulomb = np.einsum("ppqq->pq", eri)
exchange = np.einsum("pqqp->pq", eri)


def determinants(n_alpha, n_beta):
    strings = [[sum(1 << p for p in c) for c in combinations(range(n_orb), k)]
               for k in (n_alpha, n_beta)]
    return [a | (b << n_orb) for a in strings[0] for b in strings[1]]


def hop(det, create, remove):
    """Sign and result of a_create^dagger a_remove on a determinant."""
    if not (det >> remove) & 1:
        return 0, 0
    sign = (-1) ** bin(det & ((1 << remove) - 1)).count("1")
    det ^= 1 << remove
    if (det >> create) & 1:
        return 0, 0
    sign *= (-1) ** bin(det & ((1 << create) - 1)).count("1")
    return sign, det ^ (1 << create)


def hamiltonian(dets):
    """H from products of spin-summed excitation operators."""
    size = len(dets)
    index = {d: i for i, d in enumerate(dets)}
    rows, cols, vals = [], [], []
    for p in range(n_orb):
        for q in range(n_orb):
            for shift in (0, n_orb):
                for j, det in enumerate(dets):
                    sign, new = hop(det, p + shift, q + shift)
                    if sign:
                        rows.append(p * n_orb + q)
                        cols.append(index[new] * size + j)
                        vals.append(float(sign))
    hops = csr_matrix((vals, (rows, cols)), shape=(n_orb**2, size**2))
    fields = csr_matrix(eri.reshape(n_orb**2, n_orb**2)) @ hops
    h_eff = h_one - 0.5 * np.einsum("prrq->pq", eri)
    one_body = csr_matrix(h_eff.reshape(1, -1)) @ hops
    total = one_body.reshape((size, size)).toarray()
    for k in range(n_orb**2):
        left = hops[k].reshape((size, size)).tocsr()
        right = fields[k].reshape((size, size)).tocsr()
        total += 0.5 * (left @ right).toarray()
    return total + e_core * np.eye(size)


def spin_squared(dets, m_s):
    """S^2 = S_+^dagger S_+ + M_S(M_S+1), from the raising operator."""
    raised, rows, cols, vals = {}, [], [], []
    for j, det in enumerate(dets):
        for p in range(n_orb):
            sign, new = hop(det, p, p + n_orb)
            if sign:
                rows.append(raised.setdefault(new, len(raised)))
                cols.append(j)
                vals.append(float(sign))
    s_plus = csr_matrix((vals, (rows, cols)), shape=(len(raised), len(dets)))
    return (s_plus.T @ s_plus).toarray() + m_s * (m_s + 1) * np.eye(len(dets))


def configuration(det):
    a, b = det & mask, det >> n_orb
    return a ^ b, a & b  # singly and doubly occupied orbitals


def occupations(det):
    bits = np.array([(det >> p) & 1 for p in range(2 * n_orb)], float)
    return bits[:n_orb], bits[n_orb:]


def slater_diagonal(dets):
    out = []
    for det in dets:
        a, b = occupations(det)
        n = a + b
        out.append(e_core + n @ np.diag(h_one) + 0.5 * n @ coulomb @ n
                   - 0.5 * (a @ exchange @ a + b @ exchange @ b))
    return np.array(out)


def averaged_by_formula(dets):
    """Configuration average from the fraction of parallel open-shell pairs."""
    out = []
    for det in dets:
        a, b = occupations(det)
        n = a + b
        single = np.flatnonzero(n == 1)
        n_open, up, down = len(single), a[single].sum(), b[single].sum()
        pair = 0.0
        if n_open > 1:
            pair = (up * (up - 1) + down * (down - 1)) / (n_open * (n_open - 1))
        weight = np.outer(n, n) / 2
        weight[np.ix_(single, single)] = pair
        weight[single, single] = 1.0
        out.append(e_core + n @ np.diag(h_one) + 0.5 * n @ coulomb @ n
                   - 0.5 * np.sum(weight * exchange))
    return np.array(out)


def group_members(dets):
    groups = {}
    for i, det in enumerate(dets):
        groups.setdefault(configuration(det), []).append(i)
    return groups


def averaged_by_sum(diagonal, groups):
    out = np.empty_like(diagonal)
    for members in groups.values():
        out[members] = diagonal[members].mean()
    return out


def spin_bases(s2):
    values, vectors = np.linalg.eigh(s2)
    spins = (np.sqrt(1 + 4 * np.maximum(values, 0)) - 1) / 2
    assert np.max(np.abs(spins - np.rint(spins))) < 1e-8
    return {s: vectors[:, np.rint(spins) == s] for s in (0, 1, 2)}


def inverse_shifted(diagonal, theta):
    gap = diagonal - theta
    small = np.abs(gap) < FLOOR
    return 1 / np.where(small, np.where(gap < 0, -FLOOR, FLOOR), gap)


# Hamiltonian and mirror-even block containing the RHF determinant
all_dets = determinants(2, 2)
h_all = hamiltonian(all_dets)
assert np.max(np.abs(h_all - h_all.T)) < 1e-10
n_blocks, labels = connected_components(csr_matrix(np.abs(h_all) > 1e-8))
assert n_blocks == 2
hf_det = 0b11 | (0b11 << n_orb)
block = np.flatnonzero(labels == labels[all_dets.index(hf_det)])
dets = [all_dets[i] for i in block]
H = h_all[np.ix_(block, block)]
S2 = spin_squared(dets, 0)
groups = group_members(dets)
assert np.max(np.abs(H @ S2 - S2 @ H)) < 1e-9

# Spin exchanges connect exactly the determinants of one configuration
n_sets, set_label = connected_components(csr_matrix(np.abs(S2) > 1e-10))
assert n_sets == len(groups)
assert all(len(set(set_label[m])) == 1 for m in groups.values())

# Diagonal, its average and their commutators with S^2
D = np.diag(H).copy()
D_avg = averaged_by_sum(D, groups)
assert np.allclose(D, slater_diagonal(dets), atol=1e-9)
assert np.allclose(D_avg, averaged_by_formula(dets), atol=1e-9)
comm_det = np.linalg.norm(D[:, None] * S2 - S2 * D[None, :])
comm_avg = np.linalg.norm(D_avg[:, None] * S2 - S2 * D_avg[None, :])
assert comm_det > 1e-3 and comm_avg < 1e-9
spread = {0: 0.0, 2: 0.0, 4: 0.0}
for key, members in groups.items():
    n_open = bin(key[0]).count("1")
    spread[n_open] = max(spread[n_open], np.ptp(D[members]))
assert spread[2] < 1e-9 and spread[4] > 1e-3

# Lowest energies by dense diagonalization inside each spin sector
U = spin_bases(S2)
E = {s: np.linalg.eigvalsh(U[s].T @ H @ U[s])[0] for s in U}
assert abs(E[0] - e_reference) < 1e-7


def leak(bases, g, s_from, s_to):
    return np.linalg.norm(bases[s_to].T @ (g[:, None] * bases[s_from]), 2)


# Selection rule at M_S = 0 and its absence at M_S = 1
g_det, g_avg = inverse_shifted(D, E[0]), inverse_shifted(D_avg, E[0])
leak_02, leak_01, leak_12 = [leak(U, g_det, *pair)
                             for pair in ((0, 2), (0, 1), (1, 2))]
assert leak_02 > 1e-4 and max(leak_01, leak_12) < 1e-9
assert max(leak(U, g_avg, *p) for p in ((0, 2), (0, 1), (1, 2))) < 1e-9
dets_1 = [d for d in determinants(3, 1) if configuration(d) in groups]
U_1 = spin_bases(spin_squared(dets_1, 1))
D_1 = slater_diagonal(dets_1)
D_1_avg = averaged_by_sum(D_1, group_members(dets_1))
assert np.allclose(D_1_avg, averaged_by_formula(dets_1), atol=1e-9)
leak_ms1 = leak(U_1, inverse_shifted(D_1, E[0]), 1, 2)
leak_ms1_avg = leak(U_1, inverse_shifted(D_1_avg, E[0]), 1, 2)
assert leak_ms1 > 1e-4 and leak_ms1_avg < 1e-9

# Pure quintet start in the lowest four-open-shell configuration
four_open = [m for k, m in groups.items() if bin(k[0]).count("1") == 4]
start = min(four_open, key=lambda m: D_avg[m[0]])
local_values, local_vectors = np.linalg.eigh(S2[np.ix_(start, start)])
assert abs(local_values[-1] - 6) < 1e-9
quintet = np.zeros(len(dets))
quintet[start] = local_vectors[:, -1]
theta_0 = quintet @ H @ quintet
residual_0 = H @ quintet - theta_0 * quintet
assert np.linalg.norm(U[2].T @ residual_0) > 1e-3
assert max(np.linalg.norm(U[s].T @ residual_0) for s in (0, 1)) < 1e-9

# One configuration of the first correction, followed in detail
chosen = max(four_open, key=lambda m: np.linalg.norm(residual_0[m]))
g_chosen = inverse_shifted(D[chosen], theta_0)
assert np.min(np.abs(D[chosen] - theta_0)) > FLOOR
part = np.zeros(len(dets))
part[chosen] = g_chosen * residual_0[chosen]
leaked = np.sum((U[0].T @ part) ** 2) / (part @ part)
leaked_formula = np.var(g_chosen) / np.mean(g_chosen**2)
assert leaked > 1e-8 and abs(leaked - leaked_formula) < 1e-9
assert np.linalg.norm(U[1].T @ part) < 1e-9
pair_sums = []
for i in chosen:
    total = 0.0
    for string in (dets[i] & mask, dets[i] >> n_orb):
        p, q = [k for k in range(n_orb)
                if (string >> k) & 1 and (configuration(dets[i])[0] >> k) & 1]
        total += exchange[p, q]
    pair_sums.append(total)
pair_sums = np.array(pair_sums)
assert np.ptp(D[chosen] + pair_sums) < 1e-9
open_bits = configuration(dets[chosen[0]])[0]
lowest_open = open_bits & -open_bits
three = [k for k, i in enumerate(chosen) if dets[i] & lowest_open]
assert len(three) == 3


def without_triplet(vector):
    return vector - U[1] @ (U[1].T @ vector)


def davidson(vector, diagonal, project=False):
    """Lowest-root Davidson. History rows: theta, weights of S = 0, 1, 2, and
    the triplet norm newly created by one correction before normalization.
    With project=True, triplet parts are removed from every new vector."""
    basis = (vector / np.linalg.norm(vector))[:, None]
    history = []
    for _ in range(200):
        values, vectors = np.linalg.eigh(basis.T @ (H @ basis))
        ritz = basis @ vectors[:, 0]
        ritz /= np.linalg.norm(ritz)
        theta = values[0]
        g = inverse_shifted(diagonal, theta)
        clean = without_triplet(ritz)
        created = np.linalg.norm(U[1].T @ (g * (H @ clean - theta * clean)))
        weights = [np.sum((U[s].T @ ritz) ** 2) for s in U]
        history.append([theta] + weights + [created])
        residual = H @ ritz - theta * ritz
        if np.linalg.norm(residual) < 1e-7:
            return np.array(history)
        new = g * residual
        new /= np.linalg.norm(new)
        for _ in range(3):
            if project:
                new = without_triplet(new)
            new -= basis @ (basis.T @ new)
            new /= np.linalg.norm(new)
        basis = np.column_stack([basis, new])
    raise AssertionError("Davidson did not converge")


singlet = np.zeros(len(dets))
singlet[dets.index(hf_det)] = 1.0
mix = 1e-3
q_det, q_avg = davidson(quintet, D), davidson(quintet, D_avg)
s_det, s_avg = davidson(singlet, D), davidson(singlet, D_avg)
m_avg = davidson(quintet + mix * singlet, D_avg)
q_control = davidson(quintet, D, project=True)
for run, spin in ((q_det, 0), (q_avg, 2), (s_det, 0), (s_avg, 0),
                  (m_avg, 0), (q_control, 0)):
    assert abs(run[-1, 0] - E[spin]) < 1e-8
    assert abs(run[-1, 1 + spin] - 1) < 1e-10
q_avg_impurity = np.max(q_avg[:, 1] + q_avg[:, 2])
s_avg_impurity = np.max(s_avg[:, 2] + s_avg[:, 3])
assert max(q_avg_impurity, s_avg_impurity) < 1e-12
assert np.max(s_det[:, 3]) > 1e-10
assert s_det[-1, 3] < 1e-3 * np.max(s_det[:, 3])
# Each single correction obeys the spin-flip rule to rounding accuracy;
# the accumulated triplet weight of a long run may be amplified rounding.
created_triplet = np.max(q_det[:, 4])
assert created_triplet < 1e-11

print(f"Be-H bonds: {bond_1:.1f}, {bond_2:.1f} angstrom; angle {angle:.0f} deg")
print(f"determinants, M_S=0: {len(all_dets)}; mirror-even: {len(dets)}")
print(f"mirror-even spatial configurations: {len(groups)}")
print(f"mirror-even quintet functions: {U[2].shape[1]}")
print(f"RHF energy: {mf.e_tot:.6f} hartree")
for s, name in enumerate(("singlet", "triplet", "quintet")):
    print(f"lowest mirror-even {name}: {E[s]:.6f} hartree")
print(f"quintet minus singlet: {E[2]-E[0]:.6f} hartree"
      f" = {(E[2]-E[0])*HARTREE_EV:.3f} eV")
print(f"largest D spread, 2 open shells: {spread[2]:.1e} hartree")
print(f"largest D spread, 4 open shells: {spread[4]:.5f} hartree")
print(f"norm [D,S^2], determinant D: {comm_det:.4f} hartree")
print(f"norm [D,S^2], averaged D: {comm_avg:.1e} hartree")
print("Largest mirror-even spin leakage of g, theta = singlet energy:")
print(f"  M_S=0 singlet-quintet: {leak_02:.5f} 1/hartree")
print(f"  M_S=0 singlet-triplet: {leak_01:.1e} 1/hartree")
print(f"  M_S=0 triplet-quintet: {leak_12:.1e} 1/hartree")
print(f"  M_S=1 triplet-quintet: {leak_ms1:.5f} 1/hartree")
print(f"  M_S=1 triplet-quintet, averaged: {leak_ms1_avg:.1e} 1/hartree")
print(f"quintet start, theta: {theta_0:.6f} hartree")
print("One configuration of the first correction (each row occurs twice):")
for k in three:
    print(f"  K sum {pair_sums[k]:.5f}, D {D[chosen[k]]:.5f} hartree;"
          f" g {g_chosen[k]:.5f} 1/hartree")
print(f"  averaged D: {D_avg[chosen[0]]:.5f} hartree")
print(f"  mean g: {g_chosen.mean():.5f} 1/hartree")
print(f"  standard deviation of g: {g_chosen.std():.5f} 1/hartree")
print(f"  singlet fraction, projection: {leaked:.4e}")
print(f"  singlet fraction, variance formula: {leaked_formula:.4e}")
print("Quintet start, determinant D (step, theta, singlet, triplet weight):")
shown = [k for k in (0, 1, 2, 4, 6, 8, 10, 12, 15, 20, 30)
         if k < len(q_det) - 1] + [len(q_det) - 1]
for k in shown:
    print(f"  {k:3d}  {q_det[k, 0]:.6f} hartree"
          f"  {q_det[k, 1]:.3e}  {q_det[k, 2]:.1e}")
print(f"  singlet weight first above 0.5: step {np.argmax(q_det[:, 1] > 0.5)}")
print(f"  largest accumulated triplet weight: {np.max(q_det[:, 2]):.1e}")
print(f"  largest triplet norm created in one step: {created_triplet:.1e}")
print(f"  triplets projected out: {len(q_control)-1} corrections,"
      f" {q_control[-1, 0]:.6f} hartree")
print(f"Quintet start, averaged D: {len(q_avg)-1} corrections,"
      f" {q_avg[-1, 0]:.6f} hartree")
print(f"  largest non-quintet weight: {q_avg_impurity:.1e}")
print(f"Singlet start, determinant D: {len(s_det)-1} corrections")
print(f"  largest quintet weight: {np.max(s_det[:, 3]):.3e}")
print(f"  final quintet weight: {s_det[-1, 3]:.1e}")
print(f"Singlet start, averaged D: {len(s_avg)-1} corrections")
print(f"  largest non-singlet weight: {s_avg_impurity:.1e}")
print(f"Contaminated quintet start, singlet weight: {m_avg[0, 1]:.3e}")
print(f"  averaged D: {len(m_avg)-1} corrections, {m_avg[-1, 0]:.6f} hartree")
print(f"  final singlet weight: {m_avg[-1, 1]:.10f}")
print("all tests passed")
```

Output:

```
Be-H bonds: 1.3, 1.6 angstrom; angle 140 deg
determinants, M_S=0: 784; mirror-even: 490
mirror-even spatial configurations: 189
mirror-even quintet functions: 35
RHF energy: -15.730503 hartree
lowest mirror-even singlet: -15.749137 hartree
lowest mirror-even triplet: -15.584261 hartree
lowest mirror-even quintet: -15.301623 hartree
quintet minus singlet: 0.447513 hartree = 12.177 eV
largest D spread, 2 open shells: 0.0e+00 hartree
largest D spread, 4 open shells: 0.07927 hartree
norm [D,S^2], determinant D: 0.8810 hartree
norm [D,S^2], averaged D: 0.0e+00 hartree
Largest mirror-even spin leakage of g, theta = singlet energy:
  M_S=0 singlet-quintet: 0.05434 1/hartree
  M_S=0 singlet-triplet: 3.2e-15 1/hartree
  M_S=0 triplet-quintet: 6.7e-16 1/hartree
  M_S=1 triplet-quintet: 0.09292 1/hartree
  M_S=1 triplet-quintet, averaged: 1.1e-15 1/hartree
quintet start, theta: -15.261979 hartree
One configuration of the first correction (each row occurs twice):
  K sum 0.04253, D -14.53699 hartree; g 1.37933 1/hartree
  K sum 0.06534, D -14.55980 hartree; g 1.42414 1/hartree
  K sum 0.03633, D -14.53079 hartree; g 1.36763 1/hartree
  averaged D: -14.54253 hartree
  mean g: 1.39037 1/hartree
  standard deviation of g: 0.02435 1/hartree
  singlet fraction, projection: 3.0668e-04
  singlet fraction, variance formula: 3.0668e-04
Quintet start, determinant D (step, theta, singlet, triplet weight):
    0  -15.261979 hartree  1.221e-32  3.7e-32
    1  -15.297699 hartree  2.468e-04  7.5e-29
    2  -15.301185 hartree  9.311e-05  2.2e-28
    4  -15.301605 hartree  5.878e-05  2.6e-27
    6  -15.301622 hartree  3.994e-05  3.7e-26
    8  -15.301624 hartree  4.875e-05  1.1e-24
   10  -15.328436 hartree  9.946e-01  4.0e-18
   12  -15.365681 hartree  9.901e-01  5.5e-18
   15  -15.407237 hartree  9.993e-01  6.4e-17
   20  -15.559567 hartree  1.000e+00  1.2e-14
   30  -15.749124 hartree  1.000e+00  7.3e-10
   37  -15.749137 hartree  1.000e+00  4.9e-15
  singlet weight first above 0.5: step 10
  largest accumulated triplet weight: 2.8e-07
  largest triplet norm created in one step: 7.5e-13
  triplets projected out: 36 corrections, -15.749137 hartree
Quintet start, averaged D: 10 corrections, -15.301623 hartree
  largest non-quintet weight: 4.0e-20
Singlet start, determinant D: 11 corrections
  largest quintet weight: 1.201e-06
  final quintet weight: 1.2e-16
Singlet start, averaged D: 11 corrections
  largest non-singlet weight: 5.5e-31
Contaminated quintet start, singlet weight: 1.000e-06
  averaged D: 38 corrections, -15.749137 hartree
  final singlet weight: 1.0000000000
all tests passed
```
